ELECTROSTRICTION AND MAGNETOSTRICTION FROM MAXWELL RELATIONS

1. What I want, and the conventions

I want the volume change of a body in an electric or magnetic field, and the density change of a fluid that can draw matter from a field-free reservoir. The two cases differ in what is held fixed: mass and external pressure in the first, volume and chemical potential in the second.

I use SI units. E0 and H0 are the uniform fields that fixed external sources produce before the body is put in place; E and H are the fields inside the matter. P is the total electric dipole moment of the body along E0, and m is its total magnetic moment along H0. ε and μr are the relative permittivity and permeability, ρ is the mass density, and ζ is the chemical potential per unit mass. A subscript 0 on ζ or on a fluid's pressure means zero field. The isothermal compressibility is taken at zero field:

κ = −(1/V)(∂V/∂p)_T = (1/ρ)(∂ρ/∂p)_T.

My premises are thermal equilibrium at a fixed temperature T, a single phase, and reversible response without hysteresis. From section 4 on, the matter is also isotropic, and ε and μr depend on ρ and T but not on the field.

2. The potential of a closed body

The body is neutral. Its Hamiltonian in the uniform field is

ℋ = ℋ_b − d E0,

where d is the dipole operator along the field and ℋ_b holds everything else, including the interactions among the body's own charges. I define

F = −kT ln Tr exp(−ℋ/kT).

Differentiating under the trace, where cyclic order lets me ignore that ℋ_b and d need not commute, I get

(∂F/∂E0)_{T,V} = ⟨∂ℋ/∂E0⟩ = −⟨d⟩ = −P.

For the magnetic case B0 = μ0 H0, and the moment operator is by definition −∂ℋ/∂B0. The same step gives

(∂F/∂H0)_{T,V} = −μ0 m.

Now the mechanical part. A load p acts on the whole surface, and there is no polarisable matter outside. The body changes its size at fixed proportions. For a fluid I imagine an ideal frame that holds the proportions, transmits the load and does no work when the size changes. Then p = −(∂F/∂V)_{T,E0}, and

dF = −S dT − p dV − P dE0.

With G = F + pV this becomes

dG = −S dT + V dp − P dE0.   (1)

The magnetic version has μ0 m dH0 in place of P dE0.

3. The Maxwell relations

In a single phase I take G to be twice continuously differentiable, so its mixed second derivatives agree. From (1), V = ∂G/∂p and P = −∂G/∂E0. Therefore

(∂V/∂E0)_{T,p} = −(∂P/∂p)_{T,E0}.   (2)

In the same way,

(∂V/∂H0)_{T,p} = −μ0 (∂m/∂p)_{T,H0}.   (3)

The sign reads as follows: if compression at fixed E0 raises the dipole moment, switching the field on shrinks the body.

4. A closed ellipsoid

To use (2) I need P as a function of pressure. I take an ellipsoid with E0 along a principal axis and depolarisation factor N along that axis. N = 0 is the limit of a long needle along the field, N = 1/3 is a sphere, and N = 1 is the limit of a flat plate normal to the field. The field inside an ellipsoid is uniform:

E = E0/D, with D = 1 + N(ε − 1).

The dipole moment is then

P = ε0 V (ε − 1) E0/D.

I differentiate with respect to p at fixed E0. To lowest order in the field, ∂V/∂p = −κV and ∂ρ/∂p = κρ. The proportions are fixed, so N does not change. Since

d[(ε − 1)/D]/dε = [D − N(ε − 1)]/D² = 1/D²,

I find

∂P/∂p = ε0 V κ E0 [ρ(∂ε/∂ρ)_T/D² − (ε − 1)/D].

I insert this in (2) and integrate from zero field to E0 at fixed T and p. The integral of E0 gives E0²/2, so to order E0²

δV/V = −κ (ε0 E0²/2) [ρ(∂ε/∂ρ)_T/D² − (ε − 1)/D].   (4)

The second term in the bracket comes from the factor V in P: a smaller body of the same permittivity has a smaller moment.

5. Clausius–Mossotti

Next I assume molecules of constant polarisability in the Lorentz local field:

(ε − 1)/(ε + 2) = y, with y proportional to ρ.

Solving for ε gives ε = (1 + 2y)/(1 − y), from which

ε − 1 = 3y/(1 − y) and ε + 2 = 3/(1 − y).

Because y is proportional to ρ, ρ ∂/∂ρ acts as y ∂/∂y, and

ρ(∂ε/∂ρ)_T = 3y/(1 − y)² = (ε − 1)(ε + 2)/3.   (5)

With (5), the bracket in (4) is

(ε − 1)[(ε + 2)/3 − 1 − N(ε − 1)]/D² = (1/3 − N)(ε − 1)²/D².

So the closed body obeys

δV/V = −κ (ε0 E0²/2)(1/3 − N)(ε − 1)²/D².   (6)

For ε ≠ 1 the needle contracts, the plate expands, and the sphere keeps its volume to this order. I can check the sphere directly. For N = 1/3, D = (ε + 2)/3, so P = 3ε0 V y E0. The product Vy is fixed by the mass, so P does not depend on pressure and (2) gives zero.

6. The magnetic closed body

With χ = μr − 1, the same ellipsoid has m = VχH0/(1 + Nχ). Repeating section 4 with (3) gives

δV/V = −κ (μ0 H0²/2) [ρ(∂χ/∂ρ)_T/(1 + Nχ)² − χ/(1 + Nχ)].   (7)

If χ is proportional to ρ, then ρ(∂χ/∂ρ)_T = χ and the bracket reduces to −Nχ²/(1 + Nχ)². Such a body expands for N > 0 and χ ≠ 0. In the needle limit its volume stays unchanged to this order, since there m = VχH0 is fixed by the mass.

7. A fluid open to a field-free reservoir

Here I need the chemical potential in the field, and another Maxwell relation supplies it. A homogeneous fluid of mass M fills a plane capacitor of plate area A and gap L, with edge fields left out. The plates are fixed, so the volume is V = AL. With voltage U and charge Q, the free energy Φ of fluid and field together obeys

dΦ = −S dT + ζ dM + U dQ.

I pass to fixed voltage with Φ' = Φ − UQ:

dΦ' = −S dT + ζ dM − Q dU.

The mixed derivatives give

(∂ζ/∂U)_{T,M} = −(∂Q/∂M)_{T,U}.   (8)

Now U = EL, Q = ε0 ε A E and M = ρAL. The left side of (8) is (1/L)(∂ζ/∂E)_{T,ρ}. The right side is −ε0 A E (∂ε/∂ρ)_T/(AL). Multiplying by L,

(∂ζ/∂E)_{T,ρ} = −ε0 E (∂ε/∂ρ)_T.

Integrating from zero field at fixed density gives

ζ(ρ,E) = ζ0(ρ) − (ε0 E²/2)(∂ε/∂ρ)_T.   (9)

The reservoir has the same temperature and height, zero field, and density ρ0. Matter passes freely, so at equilibrium the chemical potentials are equal:

ζ0(ρ) − ζ0(ρ0) = (ε0 E²/2)(∂ε/∂ρ)_T, with the right side taken at ρ.   (10)

At zero field and fixed T, the Gibbs–Duhem relation is dζ0 = dp0/ρ. The definition of κ gives dp0 = dρ/(ρκ), so

(∂ζ0/∂ρ)_T = 1/(ρ²κ).   (11)

For finite κ I write ρ = ρ0 + δρ and keep the first order in E². The left side of (10) becomes δρ/(ρ0²κ), and the right side may be evaluated at ρ0. Dropping the subscript,

δρ/ρ = κ (ε0 E²/2) ρ(∂ε/∂ρ)_T.   (12)

With Clausius–Mossotti, (5) turns this into

δρ/ρ = κ (ε0 E²/2)(ε − 1)(ε + 2)/3.   (13)

The field in (12) and (13) is the one inside the fluid.

I compare this with the closed needle, where E = E0. From (6) with N = 0, its density rises by the fraction κ(ε0E²/2)(ε − 1)²/3. The closed needle therefore responds less than the open fluid by the factor (ε − 1)/(ε + 2) = y. The two constraints must not be interchanged.

For the magnetic version I fill a long solenoid of w turns, length L and cross-section A, and hold the current J fixed. The work stored is J dΛ, with flux linkage Λ = wAμ0μrH and H = wJ/L. The potential at fixed current has the differential ζ dM − Λ dJ at fixed T, so

(∂ζ/∂J)_{T,M} = −(∂Λ/∂M)_{T,J}.

Substituting Λ, H and M = ρAL gives (∂ζ/∂H)_{T,ρ} = −μ0 H (∂μr/∂ρ)_T. The steps from (9) to (12) then yield

δρ/ρ = κ (μ0 H²/2) ρ(∂μr/∂ρ)_T.   (14)

8. Near a critical point

Equation (12) is a first-order result with κ as a factor, and κ diverges at a critical point. To see what replaces it there, I need an equation of state. I take the van der Waals fluid, with number density n:

p0 = nkT/(1 − bn) − an².

Setting the first and second derivatives with respect to n to zero gives n_c = 1/(3b) and kT_c = 8a/(27b). Inserting these in the equation of state,

p_c = a/(27b²) = 3n_c kT_c/8.

With r = ρ/ρ_c and t = T/T_c the equation of state reads

p0/p_c = 8tr/(3 − r) − 3r².

At r = 1 the derivative of this with respect to r is 6(t − 1), so on the critical isochore above T_c

κ = 1/[6p_c(t − 1)].   (15)

I obtain ζ0 by integrating dp0/ρ. In units of p_c/ρ_c, and up to a function of temperature, it is

g(r,t) = t[(8/3) ln(r/(3 − r)) + 8/(3 − r)] − 6r.

Its derivative is 24t/[r(3 − r)²] − 6, which is the derivative of p0/p_c divided by r, as required.

Let the reservoir sit at ρ_c, let y_c be y at that density, and let x = r − 1. From (5), ρ_c(∂ε/∂ρ)_T = 3y_c/(1 − y_c r)². Equation (10) becomes

g(1 + x,t) − g(1,t) = (ε0 E²/2p_c) · 3y_c/[1 − y_c(1 + x)]².   (16)

For small x I use r(3 − r)² = 4 − 3x² + x³. Then

g(1 + x,t) − g(1,t) = 6(t − 1)x + (3/2)t x³ + O(x⁴).

There is no quadratic term. The ratio of the cubic term to the linear one is

q = t x²/[4(t − 1)].   (17)

The linear law (13) thus needs small q as well as small x. At t = 1 the linear term is absent. With W = (ε0E²/2p_c)(ε − 1)(ε + 2)/3, evaluated at ρ_c, the leading balance is (3/2)x³ = W, or

x = (2W/3)^(1/3).   (18)

In this model the density shift on the critical isotherm is finite and grows as E^(2/3) to leading order, instead of as E².

9. Numerical illustration: a model of CO2 near its critical point

I represent CO2 by the van der Waals fluid with Clausius–Mossotti permittivity. The molecular mass is 44 amu. I assume a critical temperature of 300 K, a critical density of 450 kg/m³ and a polarisability volume α' of 3 Å³, so the results below belong to this model. The reservoir is at the critical density, 1 K above the critical temperature, and the field inside the fluid is 10⁷ V/m.

The number density is n_c = 6.16 × 10²⁷ m⁻³, which gives p_c = 9.57 MPa. With y_c = 4πn_cα'/3 = 0.0774, the permittivity is ε = 1.252, and (5) gives ρ(∂ε/∂ρ)_T = 0.273.

From (15), κ = 5.23 MPa⁻¹. The field term is ε0E²/2 = 443 Pa. Equation (13) then gives

δρ/ρ = 6.31 × 10⁻⁴, or δρ = 0.284 kg/m³.

As a check on the linear step, I solve the full balance (16) for the root that joins x = 0 as the field goes to zero. It gives x = 6.31 × 10⁻⁴, which agrees with the linear value to within one part in a thousand. The ratio (17) is q = 3.0 × 10⁻⁵.

A closed needle of the same fluid, at the same initial density and temperature and in the same field, has δV/V = −4.89 × 10⁻⁵ from (6). This is smaller in magnitude than the open-fluid response by the factor y_c.

On the critical isotherm, with the same field and reservoir density, (18) gives x = 0.0203, and the full balance (16) gives x = 0.0204. The model fluid's fractional density rise there is 32.3 times its value 1 K above the critical temperature.